# The Hall dose of a nonuniformly activated layer: bounds, limits and crossovers

## 1. What a Hall measurement weighs

A boron-doped layer occupies the depths $x\ge 0$. The results below rest on three premises.

- Holes, of charge $q$ and density $p(x)$, are the sole carriers. Unclustered boron is fully ionised, clustered boron is neutral, and the layer is locally neutral, with no depletion. The active dose is then $N=\int p\,dx$.
- The layer is laterally uniform and insulated from the substrate. The in-plane electric field $\mathbf E$ is the same at every depth.
- In a magnetic field $\mathbf B$ along the depth axis, the drift velocity obeys $\mathbf v=\mu(\mathbf E+\mathbf v\times\mathbf B)$, which makes the local Hall factor 1. The mobility satisfies $0<\mu_1\le\mu(x)\le\mu_2$.

Angle brackets denote an average over holes, $\langle f\rangle=N^{-1}\int pf\,dx$. We write $m_k=\langle\mu^k\rangle$ and $\operatorname{Var}f=\langle f^2\rangle-\langle f\rangle^2$.

Solving for $\mathbf v$ and integrating $qp\mathbf v$ over depth gives a sheet conductance tensor with diagonal elements $G_L=qNA$ and off-diagonal elements $\pm G_H$, where $G_H=qNBC$ and

$$A=\left\langle\frac{\mu}{1+\mu^2B^2}\right\rangle,\qquad C=\left\langle\frac{\mu^2}{1+\mu^2B^2}\right\rangle .$$

Inverting the tensor gives the transverse field per unit sheet current, $R_\perp=G_H/(G_L^2+G_H^2)$. The Hall dose is defined as $B/(qR_\perp)$, so

$$\frac{N_H(B)}{N}=\frac{A^2}{C}+B^2C. \tag{1}$$

A uniform mobility gives $N_H(B)=N$. Without an argument, $N_H$ means the limit $B\to0$:

$$N_H=\frac{\left(\int p\mu\,dx\right)^2}{\int p\mu^2\,dx},\qquad \eta\equiv\frac{N_H}{N}=\frac{m_1^2}{m_2}. \tag{2}$$

The zero-field sheet resistance is $R_s=1/(qNm_1)$.

## 2. The two bounds

> **Predict.** Can some arrangement of fast and slow holes make $N_H$ exceed $N$?

None can. Define the relative excess of the true dose over the Hall dose, $\delta=N/N_H-1$, so that $\eta=1/(1+\delta)$. Equation (2) gives

$$\delta=\frac{\operatorname{Var}\mu}{m_1^2}\ge0. \tag{3}$$

Hence $N_H\le N$, with equality when all holes share one mobility.

For the lower bound, average the inequality $(\mu-\mu_1)(\mu_2-\mu)\ge0$. With $S=\mu_1+\mu_2$ and $P=\mu_1\mu_2$, this gives $m_2\le Sm_1-P$. Expanding $(Sm_1-2P)^2\ge0$ then gives

$$S^2m_1^2\ge4P(Sm_1-P)\ge4Pm_2 .$$

In terms of the mobility ratio $r=\mu_2/\mu_1$,

$$K\le\frac{N_H}{N}\le1,\qquad K=\frac{4\mu_1\mu_2}{(\mu_1+\mu_2)^2}=\frac{4r}{(1+r)^2}. \tag{4}$$

The lower bound is the Kantorovich inequality.

> **Predict.** Does the worst case divide the holes equally between the two extreme mobilities?

Equality requires that every hole have mobility $\mu_1$ or $\mu_2$, and that $m_1=2P/S$. The fast holes must therefore make up a fraction $1/(1+r)$ of the dose. The two groups share the *conductance* equally.

With the contrast $\epsilon=r-1$, the limits of the bound are

$$K=1-\frac{\epsilon^2}{4}+\frac{\epsilon^3}{4}+O(\epsilon^4),\qquad K=\frac4r-\frac8{r^2}+O(r^{-3}).$$

A small mobility spread thus lowers the Hall dose at second order. Taking $K=1/2$ as the crossover gives $r=3+2\sqrt2$, or 5.83. Below this ratio, the Hall dose exceeds half the active dose for every profile.

## 3. A graded junction and its dimensionless groups

Model the active boron after a spike anneal as a plateau of thickness $d$ followed by an exponential tail of decay length $\lambda$:

$$p(x)=\begin{cases}p_0,&0\le x\le d,\\ p_0\,e^{-(x-d)/\lambda},&x>d.\end{cases}$$

Assume that the mobility falls from $\mu_2$ to $\mu_1$ as the density passes a reference value $p_r$:

$$\mu=\mu_1(1+\epsilon u),\qquad u=\frac1{1+p/p_r}.$$

> **Predict.** The ratio $N_H(B)/N$ involves $p_0,p_r,d,\lambda,\mu_1,\mu_2$ and $B$. How many independent combinations control it?

These seven quantities contain two independent dimensions, length and mobility, because $\mu B$ is dimensionless. The Buckingham theorem allows five groups:

$$r,\qquad s=\frac{p_0}{p_r},\qquad g=\frac d\lambda,\qquad \mu_1B,\qquad p_0\lambda^3 .$$

Stretching the depth axis multiplies both integrals in each average by the same factor and leaves (1) unchanged. It also changes $p_0\lambda^3$ while fixing the other groups, so that group drops out. Four remain, and three remain at zero field.

In the tail, $p\,dx=-\lambda\,dp$, so the tail holes are distributed uniformly in $y=p/p_0$ between 0 and 1. The plateau holds a fraction $g/(1+g)$ of the dose $N=p_0\lambda(1+g)$, at $y=1$. Integrating $u=1/(1+sy)$ and its square gives

$$\langle u\rangle=\frac1{1+g}\left[\frac g{1+s}+\frac{\ln(1+s)}s\right],\qquad \langle u^2\rangle=\frac1{1+g}\left[\frac g{(1+s)^2}+\frac1{1+s}\right]. \tag{5}$$

Equation (3) becomes

$$\delta=\frac{\epsilon^2\operatorname{Var}u}{(1+\epsilon\langle u\rangle)^2}. \tag{6}$$

Each limit below is taken with the other groups fixed.

## 4. Small and large contrast

> **Predict.** The bound $K$ tends to zero as $r\to\infty$. Does $\eta$ follow it?

Expanding the denominator of (6) in its two regimes gives

$$\delta=\epsilon^2\operatorname{Var}u\,\bigl[1-2\epsilon\langle u\rangle+\dots\bigr],\qquad \epsilon\langle u\rangle\ll1,$$

$$\delta=\frac{\operatorname{Var}u}{\langle u\rangle^2}\left[1-\frac2{\epsilon\langle u\rangle}+\dots\right],\qquad \epsilon\langle u\rangle\gg1 .$$

The ratio $\eta$ therefore saturates at the positive value $\eta_\infty=\langle u\rangle^2/\langle u^2\rangle$. The two leading terms meet at

$$\epsilon\langle u\rangle=1. \tag{7}$$

Since $m_1=\mu_1(1+\epsilon\langle u\rangle)$, this is where the mobility above the floor $\mu_1$ carries as much current as the floor itself. The crossover contrast is $\epsilon_c=1/\langle u\rangle$.

## 5. Light and heavy doping

> **Predict.** Does $\delta$ grow steadily as the plateau density rises?

For small $s$, $u=1-sy+O(s^2)$. The averages $\langle y\rangle=(g+1/2)/(1+g)$ and $\langle y^2\rangle=(g+1/3)/(1+g)$ give $\operatorname{Var}y=(1+4g)/[12(1+g)^2]$. The denominator of (6) tends to $r^2$, so

$$\delta=\left(\frac\epsilon r\right)^2\frac{1+4g}{12(1+g)^2}\,s^2+O(s^3). \tag{8}$$

For large $s$, define $\ell=(g+\ln s)/(1+g)$. Equation (5) gives

$$\langle u\rangle=\frac\ell s+O(s^{-2}),\qquad \langle u^2\rangle=\frac{1+(g-1)/s+O(s^{-2})}{(1+g)s}.$$

Substitution in (6) yields

$$\delta=\frac{\epsilon^2}{(1+g)s}\left[1-\frac\kappa s+O\!\left(\frac{\ln^3s}{s^2}\right)\right],\qquad \kappa=1-g+(1+g)\ell^2+2\epsilon\ell. \tag{9}$$

Thus $\delta$ vanishes at both ends and has a maximum between them. At small $s$ the mobilities gather near $\mu_2$, and at large $s$ most holes have mobilities near $\mu_1$. Because $\langle u\rangle$ falls monotonically from 1 to 0 as $s$ grows, condition (7) defines a single crossover $s_c$ whenever $\epsilon>1$.

> **Predict.** At large $s$, does the missing dose $N-N_H$ vanish along with $\delta$?

Insert (9) into $N-N_H=N\delta/(1+\delta)$ and use $N=p_r\lambda(1+g)s$:

$$\lim_{s\to\infty}(N-N_H)=\epsilon^2p_r\lambda. \tag{10}$$

The missing dose tends to a constant, independent of the height and thickness of the plateau. It equals $\epsilon^2$ times the dose $p_r\lambda$ held in the part of the tail where $p<p_r$.

The limits of heavy doping and large contrast do not commute. Taking $s\to\infty$ first gives $\eta\to1$. Taking $r\to\infty$ first gives $\eta_\infty\simeq(1+g)\ell^2/s$, which tends to zero as $s$ grows.

## 6. Graded and abrupt profiles

> **Predict.** As the tail shrinks at fixed plateau thickness, does $\delta$ fall as $\lambda/d$ or as its square?

Let $h=\mu/\mu_1$. Its plateau value $h_0$, and its first and second moments over the tail holes, are

$$h_0=1+\frac\epsilon{1+s},\qquad t_1=1+\epsilon\frac{\ln(1+s)}s,\qquad t_2=2t_1-1+\frac{\epsilon^2}{1+s}.$$

Equation (2) then gives

$$\delta=\frac{(1+g)(gh_0^2+t_2)}{(gh_0+t_1)^2}-1 .$$

For a thin plateau,

$$\delta=\frac{t_2}{t_1^2}-1+g\left[\frac{t_2+h_0^2}{t_1^2}-\frac{2h_0t_2}{t_1^3}\right]+O(g^2),$$

and for a thick one,

$$\delta=\frac{t_2-2h_0t_1+h_0^2}{h_0^2}\,\frac1g+O(g^{-2}).$$

The decrease is linear in $\lambda/d$: shrinking the tail reduces the number of fast holes but leaves their mobilities unchanged. The two expansions of the denominator exchange roles at $g_c=t_1/h_0$, where plateau and tail conduct equally.

## 7. Weak and strong magnetic fields

> **Predict.** Can a finite field push the Hall dose above $N$?

Put $D=\langle1/(1+\mu^2B^2)\rangle=1-B^2C$. Equation (1) becomes

$$\frac{N_H(B)}N=1-\frac{CD-A^2}{C}.$$

The Cauchy–Schwarz inequality gives $A^2\le CD$, so the upper bound holds at every field.

At weak field, insert $A=m_1-B^2m_3+\dots$ and $C=m_2-B^2m_4+\dots$ into (1). The coefficient of $B^2$ is $(m_2^3-2m_1m_2m_3+m_1^2m_4)/m_2^2$, which is the average of a square:

$$\frac{N_H(B)}N=\eta+B^2\left\langle\mu^2\left(1-\frac{m_1\mu}{m_2}\right)^2\right\rangle+O(B^4). \tag{11}$$

At strong field, $A=m_{-1}/B^2+\dots$ and $B^2C=1-m_{-2}/B^2+\dots$, so

$$\frac{N_H(B)}N=1-\frac{\operatorname{Var}(1/\mu)}{B^2}+O(B^{-4}).$$

Within the premises, a strong field recovers the true dose. Each hole changes regime at $\mu B=1$, so the crossover lies between the fields $1/\mu_2$ and $1/\mu_1$.

## 8. Numbers for a model boron junction

Assume the following parameters for a spike-annealed boron layer in silicon. All results in this section belong to this model.

| Assumed parameter | Value |
|---|---|
| Plateau density $p_0$ | 10²⁰ cm⁻³ |
| Plateau thickness $d$ | 10 nm |
| Tail length $\lambda$ | 5 nm |
| Reference density $p_r$ | 2 × 10¹⁷ cm⁻³ |
| Mobility limits $\mu_1$, $\mu_2$ | 50 and 500 cm²/(V s) |
| Total boron dose $Q$, clusters included | 10¹⁵ cm⁻² |

The groups and their crossovers are:

| Group | Model value | Crossover | Side |
|---|---|---|---|
| $\epsilon$ | 9 | 183 | small contrast |
| $s$ | 500 | 13.6 | heavy doping |
| $g$ | 2 | 1.09 | thick plateau |

The active dose is 1.50 × 10¹⁴ cm⁻² and the Hall dose is 1.43 × 10¹⁴ cm⁻². Their ratio $\eta$ is 0.955, against a lower bound $K$ of 0.331.

Equation (6) gives a $\delta$ of 0.0469. The leading term of (9) gives 0.0540, and its first correction brings this to 0.0464. The missing dose is 6.73 × 10¹² cm⁻², while its limit (10) is 8.10 × 10¹² cm⁻². Minimising $\eta$ numerically over $s$, at fixed $r$ and $g$, gives 0.780 at an $s$ of 19.4.

The field crossover lies between 20 T and 200 T. At 1 T, the correction in (11) raises $N_H/N$ by 4.0 × 10⁻⁵.

> **Predict.** Given $N_H$, $Q$ and the two mobility limits, but no profile, what can you say about the active fraction?

Equation (4) gives $N_H\le N\le N_H/K$. The active fraction $N/Q$ therefore lies between 14.3% and 43.3%, and the model's true value is 15%. At least 56.7% of the boron is inactive, whatever the profile.

Now let clustering cap the active density at an assumed value $p_c<p_0$, leaving the deeper tail and the law $\mu(p)$ unchanged. The plateau then reaches the depth $d+\lambda\ln(p_0/p_c)$. Equations (5) and (6) apply with $s$ replaced by $p_c/p_r$ and $g$ by $g+\ln(p_0/p_c)$.

> **Predict.** Does the Hall dose fall by the same factor as the active dose?

| Plateau density (cm⁻³) | $N$ (cm⁻²) | $N_H$ (cm⁻²) | $\eta$ | $R_s$ (Ω per square) |
|---|---|---|---|---|
| 10²⁰ | 1.50 × 10¹⁴ | 1.43 × 10¹⁴ | 0.955 | 793 |
| 10¹⁹ | 2.65 × 10¹³ | 2.30 × 10¹³ | 0.868 | 3690 |
| 10¹⁸ | 3.80 × 10¹² | 3.46 × 10¹² | 0.909 | 1.20 × 10⁴ |

In the first step, $N$ falls by a factor of 5.66 and $N_H$ by 6.23, so the Hall dose overstates the deactivation factor. In the second step the factors are 6.97 and 6.66, so it understates it. Each Hall dose is a lower bound on its own active dose, but the ratio of two Hall doses can err in either direction, because $\eta$ passes through a minimum as the plateau is lowered.